# Nuclear Polarizability Shift of Atomic S Levels from Two-Photon Exchange: test program

```python
# Nuclear electric-dipole polarizability shift of an electronic S state (Gaussian units).
# Result under test:  dE = -alpha m c^2 n sum_j a_j J(eps_j),  n = |psi(0)|^2, eps = E/(m c^2),
#   J(eps) = int dx/x F(x) eps^2/(eps^2+x^2),  F = 8/s + 32/(s^3 (s+2)),
#   s = 2 Re sqrt(1+2i/x),  x = hbar xi/(m c^2) (imaginary frequency),
#   J -> 5 ln(2 eps) + 19/6 + (15/4) ln(eps)/eps^2 for eps >> 1.
# a_j: static polarizability carried by nuclear level E_j.  Tests use hbar = c = m = 1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded

GX, GW = np.polynomial.legendre.leggauss(24)
def log_quad(f, lo, hi):
    """integral of f(x) dx/x for ln x in [lo, hi] (integers), unit Gauss panels"""
    u = (np.arange(lo, hi)[:, None] + 0.5 + 0.5*GX[None, :]).ravel()
    return float(np.sum(np.tile(0.5*GW, hi - lo)*f(np.exp(u))))

s_of = lambda x: np.sqrt(2 + 2*np.sqrt(1 + 4/x**2))
F_L = lambda x: 8/s_of(x)
F_T = lambda x: 32/(s_of(x)**3*(s_of(x) + 2))
J_of = lambda F, eps: log_quad(lambda x: F(x)*eps**2/(eps**2 + x**2), -90, 30)
J_full = lambda eps: J_of(F_L, eps) + J_of(F_T, eps)
J_asym = lambda eps: 5*np.log(2*eps) + 19/6

# Toy model: nucleus (gap En) x photon mode (k) x electron (gap D, seagull c), diagonalized.
En, kk, D, cs, N = 1.3, 0.9, 0.7, 3.0, 14
a = np.diag(np.sqrt(np.arange(1, N)), 1)
A, Pi = (a + a.T)/np.sqrt(2*kk), 1j*np.sqrt(kk/2)*(a.T - a)
sx, up, I2, IN = np.array([[0, 1.], [1, 0]]), np.diag([0, 1.]), np.eye(2), np.eye(N)
k3 = lambda p, q, r: np.kron(np.kron(p, q), r)
def ground(g, e):
    H = (En*k3(up, IN, I2) + kk*k3(I2, a.T@a, I2) + D*k3(I2, IN, up) + g*k3(sx, Pi, I2)
         + e*k3(I2, A, sx) + 0.5*cs*e**2*k3(I2, A@A, I2))
    return np.linalg.eigvalsh(H)[0]
mixed = lambda h: (ground(h, h) - ground(h, 0) - ground(0, h) + ground(0, 0))/h**4
toy_exact = (4*mixed(0.02) - mixed(0.04))/3
toy_formula = -log_quad(lambda w: w*2*En/(En**2 + w**2)*w**2*(cs - 2*D/(D**2 + w**2))
                        / (w**2 + kk**2)**2, -15, 15)/(2*np.pi)
assert abs(toy_exact/toy_formula - 1) < 2e-4   # residual O(h^4) after Richardson
print(f"toy g^2 e^2 coefficient: diagonalization {toy_exact:.5f}, formula {toy_formula:.5f}")

# Forward Compton tensor from the inverted Dirac Hamiltonian; dipole source in Feynman gauge.
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
al = [np.kron(sx, q) for q in sig]
beta, I4 = np.diag([1., 1, -1, -1]), np.eye(4)
HD = lambda k: sum(k[i]*al[i] for i in range(3)) + beta
def second(Vm, Vp, w, k, spin):
    Gp = np.linalg.inv((1 + 1j*w)*I4 - HD(k))
    Gm = np.linalg.inv((1 - 1j*w)*I4 - HD(-k))
    return (Vm@Gp@Vp + Vp@Gm@Vm)[spin, spin]
rng = np.random.default_rng(1)
for trial in range(12):
    w, k = np.exp(rng.uniform(-2, 2)), rng.normal(size=3)*np.exp(rng.uniform(-1, 1))
    k2 = k@k; Q2 = k2 + w*w; den = Q2**2 + 4*w*w
    et = np.cross(k, [0.3, -0.5, 0.8]); et /= np.linalg.norm(et)
    at = sum(et[i]*al[i] for i in range(3))
    ev, U = np.linalg.eigh(HD(k)); ek = np.sqrt(1 + k2)
    assert abs(np.sum(abs(U[0, ev > 0])**2) - (ek + 1)/(2*ek)) < 1e-12
    for spin in (0, 1):
        assert abs(second(I4, I4, w, k, spin)/(-4*k2/den) - 1) < 1e-9
        assert abs(second(at, at, w, k, spin)/(4*w*w/den) - 1) < 1e-9
        trD = 0
        for i in range(3):
            Vp = 4*np.pi/Q2*(-1j*k[i]*I4 + 1j*(1j*w)*al[i])   # phi - alpha.A
            trD -= second(-Vp, Vp, w, k, spin)
        assert abs(trD/(64*np.pi**2/den*(1 + 2*w**4/Q2**2)) - 1) < 1e-9

# Momentum integrals against the closed forms, and the limits of F.
for x in (1e-3, 0.1, 1.0, 7.0, 300.0):
    dn = lambda k: (k*k + x*x)**2 + 4*x*x
    fl = 16*x/np.pi*log_quad(lambda k: k**3/dn(k), -20, 40)
    ft = 16*x/np.pi*log_quad(lambda k: k**3*2*x**4/(k*k + x*x)**2/dn(k), -20, 40)
    assert abs(fl/F_L(x) - 1) < 1e-9 and abs(ft/F_T(x) - 1) < 1e-9
    assert abs(2*np.sqrt(1 + 2j/x).real - s_of(x)) < 1e-10
print(f"k-quadrature at x=300: F_L = {fl:.6f}, F_T = {ft:.6f}")
assert abs((5 - fl - ft)*300**2 - 15/4) < 1e-3
assert abs(F_L(1e-6)/(4*1e-3) - 1) < 1e-5

# Matching constants by quadrature.
cL = log_quad(F_L, -90, 0) + log_quad(lambda x: F_L(x) - 4, 0, 20) - 4*np.log(2)
cT = log_quad(F_T, -90, 0) + log_quad(lambda x: F_T(x) - 1, 0, 20) - np.log(2)
assert abs(cL - 4) < 1e-10 and abs(cT + 5/6) < 1e-10
print(f"constants: Coulomb {cL:.6f}, transverse {cT:.6f}, sum {cL+cT:.6f}, sum/5 {(cL+cT)/5:.6f}")
rem = lambda e: (J_full(e) - J_asym(e))*e*e
slope = (rem(1000.) - rem(100.))/np.log(10)
assert abs(slope - 15/4) < 1e-2                # next term is O(ln eps/eps^2)
print(f"coefficient of ln(eps)/eps^2 in remainder: {slope:.4f}")
for e in (1e-4, 1.0, 10.0, 100.0):
    print(f"eps={e:g}: J exact {J_full(e):.5f}, asymptotic {J_asym(e):.5f}")
assert abs(J_full(1e-4)/(2*np.pi*np.sqrt(2e-4)) - 1) < 1e-3
print(f"2 pi sqrt(2 eps) at eps=1e-4: {2*np.pi*np.sqrt(2e-4):.5f}")

# Coulomb part from time-ordered perturbation theory (no frequency rotation).
def JL_time(eps, R=0.0, pairs=1.0, top=40):
    def f(k):
        e = np.sqrt(1 + k*k); em1 = k*k/(e + 1)
        return k*np.exp(-(k*R)**2/5)*((e + 1)/(2*e)/(eps + em1) - pairs*em1/(2*e)/(eps + e + 1))
    return 4*eps*log_quad(f, -35, top)
for e in (0.01, 1.0, 20.0, 500.0):
    assert abs(JL_time(e)/J_of(F_L, e) - 1) < 1e-9
print(f"J_L at eps=20: time-ordered {JL_time(20.):.6f}, rotated {J_of(F_L, 20.):.6f}")
growth = JL_time(20., pairs=0, top=21) - JL_time(20., pairs=0, top=20)
assert abs(growth/(2*20.) - 1) < 1e-6          # log divergence 2 eps ln k without pair term
size = (JL_time(20., 1e-5) - JL_time(20.))/(20*1e-5)
assert abs(size/(-8*np.sqrt(np.pi/5)) - 1) < 2e-2
print(f"size: dJ_L/(E R/hbar c) = {size:.3f}, limit {-8*np.sqrt(np.pi/5):.3f}")

# Binding correction: Schroedinger-Coulomb p-wave Green function, eps = 1, gamma = Z alpha.
def coulomb_ratio(g, eps=1.0, h=1e-3):
    t = np.arange(-20, np.log(30/g), h); r = np.exp(t); Rr = np.exp(-g*r)
    band = np.zeros((3, t.size)); band[0] = band[2] = -0.5/h**2
    band[1] = 1/h**2 + 9/8 - g*r + (g*g/2 + eps)*r*r
    y = solve_banded((1, 1), band, Rr*np.sqrt(r))
    return h*np.sum(Rr*y*np.sqrt(r))/np.sqrt(2/eps)
r1, r2 = coulomb_ratio(3e-3), coulomb_ratio(3e-4)
bind = ((r2 - 1)/3e-4 - (r1 - 1)/3e-3)/np.log(10)
assert abs(r2 - 1) < 1e-2 and abs(bind + np.sqrt(2)) < 0.05   # next order O(gamma ln)
print(f"bound/plane-wave ratio: {r1:.5f} (Za=3e-3), {r2:.5f} (Za=3e-4)")
print(f"coefficient of Za ln(1/Za): {bind:.3f}, predicted {-np.sqrt(2):.3f}")

# Worked example, model parameters.
alpha = sc.alpha; m = sc.m_e*1e3; c = sc.c*1e2; hbar = sc.hbar*1e7; hpl = sc.h*1e7
e = sc.e*sc.c*10; MeV = sc.e*1e13; fm = 1e-13
mc2 = m*c*c; a0 = hbar**2/(m*e*e)
assert abs(m*e*e*c/hbar/(alpha*mc2) - 1) < 1e-8
Z, Rn = 2, 2.0
aj, Ej = np.array([0.9, 0.1]), np.array([4.0, 20.0])
aE = aj.sum(); eps = Ej*MeV/mc2; Ebar = np.exp(aj@np.log(Ej)/aE); eb = Ebar*MeV/mc2
n1 = Z**3/(np.pi*a0**3); unit = alpha*mc2*aE*fm**3*n1
JL = sum(p*J_of(F_L, q) for p, q in zip(aj, eps))/aE
JT = sum(p*J_of(F_T, q) for p, q in zip(aj, eps))/aE
Rm = Rn*fm*m*c/hbar
dsize = sum(p*(JL_time(q, Rm) - JL_time(q)) for p, q in zip(aj, eps))/aE
dbind = -4*np.pi*Z*alpha*np.log(1/(Z*alpha))
assert abs(J_asym(eb)/(JL + JT) - 1) < 2e-2
kHz = lambda en: en/hpl/1e3
print(f"Z = {Z}, Z alpha = {Z*alpha:.5f}, R = {Rn} fm")
print(f"alpha = {alpha:.7e}, m c^2 = {mc2/MeV:.6f} MeV, a0 = {a0:.6e} cm")
print(f"alpha m c^2 = {alpha*mc2:.5e} erg")
for p, q, z in zip(aj, Ej, eps):
    print(f"line a={p} fm^3, E={q} MeV: eps={z:.4f}, J={J_full(z):.4f}, asym={J_asym(z):.4f}, "
          f"ER/hc={z*Rm:.4f}")
print(f"alpha_E = {aE:.2f} fm^3, Ebar = {Ebar:.4f} MeV, Ebar/mc^2 = {eb:.4f}")
print(f"ln(Ebar/mc^2) = {np.log(eb):.4f}, ln(2Ebar/mc^2) = {np.log(2*eb):.4f}")
print(f"|psi_1S(0)|^2 = {n1:.5e} cm^-3, alpha_E |psi|^2 = {aE*fm**3*n1:.5e}")
print(f"energy unit alpha m c^2 alpha_E |psi|^2 = {unit:.5e} erg")
print(f"J exact = {JL+JT:.4f} (Coulomb {JL:.4f}, transverse {JT:.4f})")
print(f"J asymptotic = {J_asym(eb):.4f}, bare log 5 ln(Ebar/mc^2) = {5*np.log(eb):.4f}")
print(f"asymptotic/exact = {J_asym(eb)/(JL+JT):.4f}, bare log/exact = {5*np.log(eb)/(JL+JT):.4f}")
for name, Jv in (("exact", JL + JT), ("asymptotic", J_asym(eb)), ("bare log", 5*np.log(eb))):
    print(f"1S shift, {name}: {-unit*Jv:.4e} erg = {kHz(-unit*Jv):.1f} kHz")
print(f"2S shift, exact: {-unit*(JL+JT)/8:.4e} erg = {kHz(-unit*(JL+JT)/8):.1f} kHz")
print(f"1S-2S interval change, exact: {kHz(7/8*unit*(JL+JT)):.1f} kHz")
print(f"binding logarithm alone (outweighed here by a positive term) dJ = {dbind:.3f} ({100*dbind/(JL+JT):.1f} percent)")
print(f"size estimate dJ_L = {dsize:.3f} ({100*dsize/(JL+JT):.1f} percent)")
print("no test failed")
```

It prints:

```
toy g^2 e^2 coefficient: diagonalization -0.14631, formula -0.14631
k-quadrature at x=300: F_L = 3.999978, F_T = 0.999981
constants: Coulomb 4.000000, transverse -0.833333, sum 3.166667, sum/5 0.633333
coefficient of ln(eps)/eps^2 in remainder: 3.7486
eps=0.0001: J exact 0.08886, asymptotic -39.41930
eps=1: J exact 8.16921, asymptotic 6.63240
eps=10: J exact 18.22376, asymptotic 18.14533
eps=100: J exact 29.65989, asymptotic 29.65825
2 pi sqrt(2 eps) at eps=1e-4: 0.08886
J_L at eps=20: time-ordered 18.769853, rotated 18.769853
size: dJ_L/(E R/hbar c) = -6.337, limit -6.341
bound/plane-wave ratio: 0.97761 (Za=3e-3), 0.99679 (Za=3e-4)
coefficient of Za ln(1/Za): -1.410, predicted -1.414
Z = 2, Z alpha = 0.01459, R = 2.0 fm
alpha = 7.2973526e-03, m c^2 = 0.510999 MeV, a0 = 5.291772e-09 cm
alpha m c^2 = 5.97442e-09 erg
line a=0.9 fm^3, E=4.0 MeV: eps=7.8278, J=17.0349, asym=16.9208, ER/hc=0.0405
line a=0.1 fm^3, E=20.0 MeV: eps=39.1390, J=24.9764, asym=24.9680, ER/hc=0.2027
alpha_E = 1.00 fm^3, Ebar = 4.6985 MeV, Ebar/mc^2 = 9.1947
ln(Ebar/mc^2) = 2.2186, ln(2Ebar/mc^2) = 2.9118
|psi_1S(0)|^2 = 1.71845e+25 cm^-3, alpha_E |psi|^2 = 1.71845e-14
energy unit alpha m c^2 alpha_E |psi|^2 = 1.02667e-22 erg
J exact = 17.8290 (Coulomb 15.7053, transverse 2.1237)
J asymptotic = 17.7255, bare log 5 ln(Ebar/mc^2) = 11.0931
asymptotic/exact = 0.9942, bare log/exact = 0.6222
1S shift, exact: -1.8305e-21 erg = -276.3 kHz
1S shift, asymptotic: -1.8198e-21 erg = -274.6 kHz
1S shift, bare log: -1.1389e-21 erg = -171.9 kHz
2S shift, exact: -2.2881e-22 erg = -34.5 kHz
1S-2S interval change, exact: 241.7 kHz
binding logarithm alone (outweighed here by a positive term) dJ = -0.775 (-4.3 percent)
size estimate dJ_L = -0.322 (-1.8 percent)
no test failed
```
